# Thickness fringes in kinematic X-ray diffraction from a uniformly strained layer: a numerical check

```python
"""
Result under test: a uniformly strained layer of thickness t, in symmetric
Bragg diffraction, has thickness fringes spaced in sample angle by
    fringe = lambda / (2 t cos(thetaB)).
lambda: wavelength; thetaB: Bragg angle of the layer; t = N * layer spacing.
Lengths are in nm and angles in radians unless a name says otherwise.
Independent roads: explicit lattice sums and a multiple-scattering recursion.
Example: Si 004, Cu K-alpha1, rough values typical of a shallow implant.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.signal import find_peaks
from pyscf import gto, scf, dft

pc = const.physical_constants
xu_key = next(k for k in ("Copper x unit", "Cu x unit") if k in pc)
wavelength = 1537.400 * pc[xu_key][0] * 1e9   # definition of the Cu x unit
a_si = pc["lattice parameter of silicon"][0] * 1e9
r_e = pc["classical electron radius"][0] * 1e9
bohr = pc["Bohr radius"][0] * 1e9
arcsec = np.pi / 180 / 3600
K = 2 * np.pi / wavelength

# Example inputs (round, rough typical values)
n_planes = 1500
strain = 3.5e-3
mu = 1.4e-5            # absorption coefficient, 1/nm (14 per mm)
beam_fwhm = 12 * arcsec

d_sub = a_si / 4
d_layer = d_sub * (1 + strain)
t = n_planes * d_layer
theta_sub = np.arcsin(wavelength / (2 * d_sub))
theta_B = np.arcsin(wavelength / (2 * d_layer))
fringe = wavelength / (2 * t * np.cos(theta_B))


def minima(x, y, prominence=0.1):
    """Positions of local minima of y, refined with a parabola."""
    i = find_peaks(-np.log(y), prominence=prominence)[0]
    left, mid, right = y[i - 1], y[i], y[i + 1]
    return x[i] + 0.5 * (x[1] - x[0]) * (left - right) / (left - 2 * mid + right)


# --- 1. Single layer: explicit sum over planes -------------------------------
theta = theta_B + np.linspace(-8.5, 8.5, 4001) * fringe
q = 2 * K * np.sin(theta)
amplitude = np.zeros(theta.size, complex)
for n in range(n_planes):
    amplitude += np.exp(1j * q * n * d_layer)
intensity = np.abs(amplitude) ** 2
zeros = minima(theta, intensity)
assert len(zeros) == 16
low, high = zeros[:8], zeros[8:]
gaps = np.concatenate([np.diff(low), np.diff(high)])
assert np.all(np.abs(gaps / fringe - 1) < 5e-3)
central_gap = (high[0] - low[-1]) / fringe
assert abs(central_gap - 2) < 2e-3
m_mid = np.concatenate([np.arange(-8, -1), np.arange(1, 8)]) + 0.5
drift_law = 1 + m_mid * fringe * np.tan(theta_B)
assert np.max(np.abs(gaps / fringe - drift_law)) < 2e-4
side_max = minima(theta, 1 / intensity)
side_max = side_max[side_max > high[0]]
max_gap = (side_max[1] - side_max[0]) / fringe
# tan x = x written without poles
roots = [brentq(lambda x: np.sin(x) - x * np.cos(x), lo * np.pi, hi * np.pi)
         for lo, hi in ((1.1, 1.5), (2.1, 2.5))]
assert abs(max_gap - (roots[1] - roots[0]) / np.pi) < 3e-3
peak_shift = theta_B - theta_sub
assert abs(peak_shift / (-strain * np.tan(theta_sub)) - 1) < 0.01


# --- 2. Two-dimensional lattice sum with a real detector ---------------------
def lattice_scan(lateral_index):
    """Small crystal, 200 planes; lateral_index 0 is 004, 1 is 224 (glancing in).
    Returns measured and predicted spacing, scan angles and intensity map."""
    planes, columns = 200, 8000
    period = a_si / np.sqrt(8)
    g_x, g_z = lateral_index / period, 1 / d_sub
    bragg = np.arcsin(wavelength * np.hypot(g_x, g_z) / 2)
    tilt = np.arctan2(g_x, g_z)
    w0, b0 = bragg - tilt, bragg + tilt
    thick = planes * d_sub
    predicted = wavelength * np.sin(b0) / (thick * np.sin(2 * bragg))
    half = 4.6 * predicted
    omega = w0 + np.linspace(-half, half, 301)
    b_half = 1.1 * half * np.sin(w0) / np.sin(b0) + 1e-3
    beta = b0 + np.linspace(-b_half, b_half, 2 * int(b_half / 7e-5) + 1)
    x = (np.arange(columns) - columns / 2) * period
    weight = np.exp(-0.5 * (x / (columns * period / 8)) ** 2)
    z = np.arange(planes) * d_sub
    lateral = (np.exp(1j * K * np.outer(np.cos(beta), x)) * weight) @ \
        np.exp(-1j * K * np.outer(x, np.cos(omega)))
    vertical = np.exp(1j * K * np.outer(np.sin(beta), z)) @ \
        np.exp(1j * K * np.outer(z, np.sin(omega)))
    image = np.abs(lateral * vertical) ** 2
    found = minima(omega, image.sum(axis=0), 0.5)
    assert len(found) == 8
    return (found[-1] - found[0]) / 8, predicted, omega - w0, image


sym_found, sym_law, offset, image = lattice_scan(0)
sym_simple = wavelength / (2 * 200 * d_sub * np.cos(theta_sub))
assert abs(sym_found / sym_simple - 1) < 5e-3
i_side = np.argmin(np.abs(offset - 1.43 * sym_simple))
open_curve = image.sum(axis=0)
fixed_curve = image[image.shape[0] // 2]
open_side = open_curve[i_side] / open_curve.max()
fixed_side = fixed_curve[i_side] / fixed_curve.max()
assert open_side > 0.03 and fixed_side < 1e-4
asym_found, asym_law, _, _ = lattice_scan(1)
assert abs(asym_found / asym_law - 1) < 5e-3

# --- 3. Form factor of a free Si atom (unrestricted Hartree-Fock) ------------
mol = gto.M(atom="Si 0 0 0", basis="def2-tzvp", spin=2, verbose=0)
mf = scf.UHF(mol)
mf.kernel()
assert mf.converged
dm = mf.make_rdm1()
grid = dft.gen_grid.Grids(mol)
grid.level = 3
grid.build()
ao = dft.numint.eval_ao(mol, grid.coords)
rho = dft.numint.eval_rho(mol, ao, dm[0] + dm[1])
radius = np.linalg.norm(grid.coords, axis=1)
electrons = np.sum(grid.weights * rho)
assert abs(electrons - 14) < 1e-2
q_bohr = 2 * np.pi / d_sub * bohr
form_factor = np.sum(grid.weights * rho * np.sinc(q_bohr * radius / np.pi))
assert 0 < form_factor < electrons

# --- 4. Multiple scattering, refraction, absorption and substrate ------------
areal = 2 / a_si ** 2      # atoms per nm^2 in one 004 plane


def reflectivity(angle, spacings, with_substrate=True):
    """Plane-by-plane recursion, sigma polarization; spacings from top down."""
    s = np.sin(angle)
    g = r_e * wavelength * areal * form_factor / s
    g0 = r_e * wavelength * areal * 14 / s
    tr = np.sqrt(1 - g ** 2) * np.exp(-1j * g0 - mu * d_sub / (2 * s))
    r = -1j * g * np.exp(-1j * g0)
    wave = np.zeros(angle.size, complex)
    if with_substrate:
        u = np.exp(2j * K * s * d_sub)
        b = 1 + (r ** 2 - tr ** 2) * u
        root = np.sqrt(b ** 2 - 4 * r ** 2 * u)
        wave = 2 * r / np.where(abs(b + root) > abs(b - root), b + root, b - root)
    for d in spacings[::-1]:
        back = np.exp(2j * K * s * d) * wave
        wave = r + tr ** 2 * back / (1 - r * back)
    return np.abs(wave) ** 2


uniform = np.full(n_planes, d_layer)
near_peak = theta_B + np.linspace(-1, 1, 801) * fringe
bare_peak = reflectivity(near_peak, uniform, False).max()
plane_r = r_e * wavelength * areal * form_factor / np.sin(theta_B)
kinematic_peak = (n_planes * plane_r) ** 2
assert abs(bare_peak / kinematic_peak - 1) < 0.02

scan = np.linspace(theta_B - 9.3 * fringe, theta_sub + 9.3 * fringe, 5001)
full = reflectivity(scan, uniform)
assert full.max() < 1
full_min = minima(scan, full)
order = (2 * np.sin(full_min) / wavelength - 1 / d_layer) * t
sub_order = (1 / d_sub - 1 / d_layer) * t
below = (order > -8.5) & (order < -0.5)
above = (order > sub_order + 2.5) & (order < sub_order + 9)
assert below.sum() == 8 and above.sum() >= 5
full_spacing = np.mean(np.diff(full_min[below]))
above_spacing = np.mean(np.diff(full_min[above]))
assert abs(full_spacing / fringe - 1) < 0.01
assert abs(above_spacing / fringe - 1) < 0.02
frac_below = np.mean(order[below] - np.round(order[below]))
frac_above = np.mean(np.mod(order[above], 1))
assert abs(frac_below) < 0.08 and abs(frac_above - 0.5) < 0.08
t_recovered = wavelength / (2 * full_spacing * np.cos(theta_B))

# --- 5. Parabolic strain profile with the same mean strain -------------------
depth = (np.arange(n_planes) + 0.5) / n_planes
graded = d_sub * (1 + 6 * strain * depth * (1 - depth))
assert abs(graded.sum() / t - 1) < 1e-6
graded_min = (minima(scan, reflectivity(scan, graded)) - theta_sub) / fringe
window = (graded_min > -0.9 * 1.5 * sub_order) & (graded_min < -1)
graded_gaps = np.diff(graded_min[window])
assert len(graded_gaps) >= 2
assert graded_gaps[0] > 1.2 and graded_gaps[0] > graded_gaps[-1]

# --- 6. Sizes of the remaining neglected effects -----------------------------
delta = r_e * wavelength ** 2 * (8 * 14 / a_si ** 3) / (2 * np.pi)
refraction_shift = 2 * delta / np.sin(2 * theta_B)
absorbed = 1 - np.exp(-2 * mu * t / np.sin(theta_B))
visibility = np.exp(-(np.pi * beam_fwhm / fringe) ** 2 / (4 * np.log(2)))
y = np.linspace(-4, 4, 4001) * beam_fwhm
blur = np.exp(-4 * np.log(2) * (y / beam_fwhm) ** 2)
assert abs(np.sum(blur * np.cos(2 * np.pi * y / fringe)) / blur.sum()
           - visibility) < 1e-6

print(f"wavelength: {wavelength:.6f} nm")
print(f"silicon lattice parameter: {a_si:.6f} nm")
print(f"number of planes N: {n_planes}")
print(f"normal strain: {100 * strain:.2f} %")
print(f"substrate plane spacing: {d_sub:.6f} nm")
print(f"layer plane spacing: {d_layer:.6f} nm")
print(f"layer thickness t: {t:.2f} nm")
print(f"substrate Bragg angle: {np.degrees(theta_sub):.4f} deg")
print(f"layer Bragg angle: {np.degrees(theta_B):.4f} deg")
print(f"cos(layer Bragg angle): {np.cos(theta_B):.5f}")
print(f"layer peak minus substrate peak: {peak_shift / arcsec:.1f} arcsec")
print(f"fringe spacing, formula: {fringe:.4e} rad")
print(f"fringe spacing, formula: {fringe / arcsec:.2f} arcsec")
print(f"fringe spacing in detector angle: {2 * fringe / arcsec:.2f} arcsec")
print(f"plane sum, mean spacing: {gaps.mean() / arcsec:.2f} arcsec")
print(f"plane sum, smallest gap: {gaps.min() / arcsec:.2f} arcsec")
print(f"plane sum, largest gap: {gaps.max() / arcsec:.2f} arcsec")
print(f"gap across main peak: {central_gap:.4f} fringes")
print(f"gap of first two side maxima: {max_gap:.4f} fringes")
print(f"200-plane crystal, 004 sum: {sym_found / arcsec:.1f} arcsec")
print(f"200-plane crystal, 004 formula: {sym_simple / arcsec:.1f} arcsec")
print(f"200-plane crystal, 224 sum: {asym_found / arcsec:.1f} arcsec")
print(f"200-plane crystal, 224 formula: {asym_law / arcsec:.1f} arcsec")
print(f"first side maximum/peak, open detector: {open_side:.4f}")
print(f"same angle/peak, narrow detector turning with sample: {fixed_side:.1e}")
print(f"Si form factor at 004 (UHF): {form_factor:.3f} electrons")
print(f"amplitude reflected per plane: {plane_r:.3e}")
print(f"kinematic layer peak reflectivity: {100 * kinematic_peak:.3f} %")
print(f"recursion layer peak reflectivity: {100 * bare_peak:.3f} %")
print(f"full curve, spacing below layer peak: {full_spacing / arcsec:.2f} arcsec")
print(f"full curve, spacing above substrate: {above_spacing / arcsec:.2f} arcsec")
print(f"mean order offset below layer peak: {frac_below:.3f} fringes")
print(f"mean order offset above substrate: {frac_above:.3f} fringes")
print(f"thickness recovered from full curve: {t_recovered:.2f} nm")
print("parabolic strain, gaps from layer side to substrate side: "
      + ", ".join(f"{x:.3f}" for x in graded_gaps) + " fringes")
print(f"thickness misread from its first gap: {t / graded_gaps[0]:.1f} nm")
print(f"refraction shift of pattern: {refraction_shift / arcsec:.2f} arcsec")
print(f"absorption coefficient (rough input): {mu * 1e6:.1f} per mm")
print(f"absorbed on way to layer bottom and back: {100 * absorbed:.2f} %")
print(f"instrument width (rough input): {beam_fwhm / arcsec:.1f} arcsec")
print(f"fringe contrast kept by that width: {visibility:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
wavelength: 0.154059 nm
silicon lattice parameter: 0.543102 nm
number of planes N: 1500
normal strain: 0.35 %
substrate plane spacing: 0.135776 nm
layer plane spacing: 0.136251 nm
layer thickness t: 204.38 nm
substrate Bragg angle: 34.5643 deg
layer Bragg angle: 34.4268 deg
cos(layer Bragg angle): 0.82485
layer peak minus substrate peak: -495.2 arcsec
fringe spacing, formula: 4.5693e-04 rad
fringe spacing, formula: 94.25 arcsec
fringe spacing in detector angle: 188.50 arcsec
plane sum, mean spacing: 94.25 arcsec
plane sum, smallest gap: 94.03 arcsec
plane sum, largest gap: 94.47 arcsec
gap across main peak: 2.0000 fringes
gap of first two side maxima: 1.0294 fringes
200-plane crystal, 004 sum: 710.7 arcsec
200-plane crystal, 004 formula: 710.5 arcsec
200-plane crystal, 224 sum: 1150.6 arcsec
200-plane crystal, 224 formula: 1150.5 arcsec
first side maximum/peak, open detector: 0.0467
same angle/peak, narrow detector turning with sample: 2.6e-12
Si form factor at 004 (UHF): 7.508 electrons
amplitude reflected per plane: 3.909e-05
kinematic layer peak reflectivity: 0.344 %
recursion layer peak reflectivity: 0.341 %
full curve, spacing below layer peak: 94.10 arcsec
full curve, spacing above substrate: 94.43 arcsec
mean order offset below layer peak: 0.035 fringes
mean order offset above substrate: 0.532 fringes
thickness recovered from full curve: 204.69 nm
parabolic strain, gaps from layer side to substrate side: 1.565, 1.323, 1.212 fringes
thickness misread from its first gap: 130.6 nm
refraction shift of pattern: 3.29 arcsec
absorption coefficient (rough input): 14.0 per mm
absorbed on way to layer bottom and back: 1.01 %
instrument width (rough input): 12.0 arcsec
fringe contrast kept by that width: 0.944
ALL CHECKS PASSED
```
